# Steady Recombination of Atoms by Adsorption and Eley-Rideal Removal

Let oxygen atoms strike an oxide surface on which an atom sticks with probability 0.010 if the surface is empty, and pulls off an adsorbed atom as O$_2$ with probability 0.0010 if the surface is full. In the steady state 0.0018 of the incident atoms are lost from the gas. This is a third of the plain average of the two probabilities, 0.0055, yet it is almost twice the smaller one. The number follows from

$$\gamma=\frac{2sr}{s+r},\qquad(1)$$

where $s$ is the sticking probability on the empty surface and $r$ the removal probability on the full surface. Two derivations are given below. The first balances the whole surface at one moment; the second follows one site through many impacts.

## The model and what is counted

The surface has $N$ adsorption sites per unit area, all alike, each holding at most one atom. The gas delivers $\Gamma$ atoms per unit area and time. An impact belongs to a site if it falls in that site's share $1/N$ of the area, so each site receives on average $\Gamma/N$ impacts per unit time.

An impact on the share of an empty site leads to adsorption with probability $s$. An impact on the share of an occupied site leads, with probability $r$, to the reaction A(gas) + A(adsorbed) → A$_2$(gas), the Eley-Rideal reaction, which leaves the site empty. Every other impact returns the atom to the gas. Both probabilities are averages over the point of impact within the share, so they already contain any area on which nothing can happen. They do not depend on the occupation of other sites.

For the present, adsorbed atoms neither desorb nor move, and molecules do not refill the sites. The recombination probability $\gamma$ is the fraction of incident *atoms* that do not return to the gas as atoms, in the steady state. Since each molecule contains two atoms, the number of molecules formed per impact is $\gamma/2$.

## First derivation: balance of the surface

Let $\theta$ be the coverage, the fraction of sites that are occupied. A fraction $1-\theta$ of the impacts falls on empty sites and a fraction $\theta$ on occupied ones. Per impact, the mean number of atoms adsorbed is therefore $s(1-\theta)$, and the mean number of adsorbed atoms removed is $r\theta$. The density of adsorbed atoms, $N\theta$, changes at the rate

$$N\frac{d\theta}{dt}=\Gamma\left[s(1-\theta)-r\theta\right].\qquad(2)$$

In the steady state the bracket vanishes. Collecting the terms in $\theta$ gives $s=(s+r)\theta$, hence

$$\theta_\infty=\frac{s}{s+r},\qquad s+r>0.\qquad(3)$$

The flux has dropped out, because filling and emptying are both proportional to it.

An incident atom is lost from the gas in two ways: it adsorbs, or it leaves inside a molecule. The loss per impact is the sum

$$L=s(1-\theta)+r\theta.\qquad(4)$$

In the steady state the two terms are equal, so $L=2r\theta_\infty$, and with (3) this is equation (1). The factor 2 counts the two atoms of each molecule: one came earlier and waited on the surface, the other came later and took it away.

**Limits.** Dividing numerator and denominator of (1) by $s$ gives

$$\gamma=\frac{2r}{1+r/s}.$$

For $r\ll s$ this tends to $2r$. The surface is then nearly full, removal is the slow step, and each removal accounts for two atoms. In the opening example $r/s=0.1$, so $\gamma=0.0020/1.1=0.00182$, which is 9 % below $2r$. For $s\ll r$ the same argument with the roles exchanged gives $\gamma\to2s$: the surface is nearly empty, and almost every atom that sticks is soon removed. For $s=r$ the loss (4) equals $s$ at any coverage, and (1) agrees. Nothing here requires small probabilities. With $s=r=1$, each site alternately catches an atom and gives up a molecule, and no atom returns.

**Which probability matters.** The logarithm of (1) is $\ln\gamma=\ln2+\ln s+\ln r-\ln(s+r)$. Differentiating with respect to $\ln r$ at fixed $s$, and using $\partial\ln(s+r)/\partial\ln r=r/(s+r)$, gives

$$\frac{\partial\ln\gamma}{\partial\ln r}=1-\frac{r}{s+r}=\theta_\infty,\qquad
\frac{\partial\ln\gamma}{\partial\ln s}=1-\theta_\infty.\qquad(5)$$

The second result follows by exchanging $s$ and $r$. The coverage thus measures how strongly removal controls the loss. If $r\propto e^{-E/k_BT}$ while $s$ does not depend on temperature, the apparent activation energy is

$$E_{\rm app}=-\frac{d\ln\gamma}{d(1/k_BT)}=\theta_\infty E.\qquad(6)$$

It is smaller than $E$, and it falls on heating, since a larger $r$ lowers $\theta_\infty$.

**Approach to the steady state.** Equation (2) can be written as $d\theta/dt=(\theta_\infty-\theta)/\tau$ with

$$\tau=\frac{N}{\Gamma(s+r)}.\qquad(7)$$

For a surface that is empty at $t=0$ the solution is $\theta=\theta_\infty(1-e^{-t/\tau})$. Inserting this in $L=s-(s-r)\theta$ gives

$$L(t)=s-(s-r)\theta_\infty+(s-r)\theta_\infty e^{-t/\tau}.$$

The constant part is

$$s-\frac{(s-r)s}{s+r}=\frac{s(s+r)-s(s-r)}{s+r}=\frac{2sr}{s+r}=\gamma.$$

The integral of $e^{-t/\tau}$ from 0 to $T$ is $\tau(1-e^{-T/\tau})$, so the mean loss per impact over an exposure of length $T$ at constant flux is

$$\bar L=\gamma+(s-r)\theta_\infty\frac{\tau}{T}\left(1-e^{-T/\tau}\right).\qquad(8)$$

During filling, atom loss and molecule formation are not the same thing. Twice the molecule yield is $2r\theta$, and from (4) and (2)

$$L-2r\theta=s(1-\theta)-r\theta=\frac{N}{\Gamma}\frac{d\theta}{dt},$$

which is the number of atoms being stored on the surface per impact. Only when this vanishes may the loss be called recombination without further qualification.

## Second derivation: the history of one site

Now take $s>0$ and $r>0$, and number the impacts on a single site, starting when it is empty. The site fills at impact $n$ if the first $n-1$ atoms fail to stick and the $n$th succeeds, which has probability $(1-s)^{n-1}s$. The mean number of impacts needed to fill it is

$$m_f=\sum_{n=1}^{\infty}n\,s(1-s)^{n-1}.$$

For $0\le q<1$, differentiating $\sum_{n\ge0}q^n=1/(1-q)$ gives $\sum_{n\ge1}nq^{n-1}=1/(1-q)^2$. With $q=1-s$,

$$m_f=\frac{s}{s^2}=\frac1s.$$

From the next impact onwards the site is occupied, and each impact removes the atom with probability $r$. The same sum gives a mean of $m_r=1/r$ further impacts. The site is then empty again, and a new cycle begins that is independent of the old one.

Each cycle makes one molecule and uses two incident atoms, the one that stuck and the one that removed it. Over $M$ cycles the number of impacts divided by $M$ tends to $m_f+m_r$ by the law of large numbers, while the number of atoms lost is $2M$. Hence

$$\gamma=\frac{2}{m_f+m_r}=\frac{2}{1/s+1/r}=\frac{2sr}{s+r}.\qquad(9)$$

In this form $\gamma$ is the harmonic mean of $s$ and $r$. The mean waits add, as resistances in series do, and the longer one dominates. This explains why the value in the opening example lies far below the plain average and close to twice the smaller probability. The site in the example needs on average 100 impacts to fill and 1000 more to react. On average two atoms are lost per 1100 impacts, and $2/1100=0.00182$.

The coverage also follows. Of the $m_f+m_r$ impacts in a mean cycle, $m_r$ find the site occupied, a fraction

$$\frac{1/r}{1/s+1/r}=\frac{s}{s+r},$$

in agreement with (3).

The bounds on $\gamma$ can be read off as well. Suppose $r\le s$. Then $\gamma/r=2s/(s+r)$ lies between 1 and 2, and $\gamma/s=2r/(s+r)$ does not exceed 1. So $\gamma$ lies between the two probabilities and is never more than twice the smaller.

A simulation that follows individual atoms on a lattice of sites, without using the balance (2), gives for $s=0.30$ and $r=0.10$ a coverage of 0.7501 and an atom loss of 0.1496. The formulas give 0.7500 and 0.1500. The mean cycle has $1/0.3+1/0.1=13.3$ impacts.

## What each derivation assumes

**Time and flux.** The balance gives (1) once $d\theta/dt=0$, and equation (2) describes the approach to that state. The site history replaces the steady state by an average over many cycles. Its clock counts impacts, not seconds, so the flux may vary during the exposure, provided that $s$ and $r$ do not vary with it. The long average then smooths out the filling period that (8) describes in detail.

**Memory.** The balance uses one number $r$ for all occupied sites. The history needs only the mean waits. If a newly adsorbed atom is easier to remove than one that has settled, the distribution of waits is no longer geometric, but $\gamma=2/(m_f+m_r)$ still holds as long as successive cycles are independent and the means are finite. The $r$ in (1) must then be read as $1/m_r$. If settling takes a certain time rather than a certain number of impacts, $m_r$ depends on the flux, and so does $\gamma$.

**Desorption.** Let an adsorbed atom return to the gas, as an atom, at a rate $d\,\Gamma/N$; thus $d$ is the desorption rate divided by the impact rate per site. In the balance, the steady condition becomes $s(1-\theta)=(r+d)\theta$, so $\theta=s/(s+r+d)$. The net loss is $s(1-\theta)+r\theta-d\theta=2r\theta$, and

$$\gamma=\frac{2sr}{s+r+d}.\qquad(10)$$

In the history, impacts arrive at random times, and removal and desorption compete at rates $r$ and $d$ in units of $\Gamma/N$. An occupied period lasts $1/(r+d)$ on average and ends in a molecule with probability $r/(r+d)$. One molecule therefore takes $(r+d)/r$ periods of filling and emptying, or

$$\frac{r+d}{r}\left(\frac1s+\frac1{r+d}\right)=\frac{s+r+d}{sr}$$

impacts, and two atoms per molecule give (10) again. For thermal desorption $d$ is inversely proportional to $\Gamma$, so $\gamma$ now depends on the flux.

**Moving atoms.** Here the two roads part. If adsorbed atoms hop, the fate of a site depends on atoms that came from other sites, and the history of one site no longer closes on itself. The balance can still be written if the occupation of the target site is taken to be uncorrelated with that of the starting site, which is a mean-field assumption. Let $h\,\Gamma/N$ be the hopping rate of an adsorbed atom, and let every hop onto an occupied site make a molecule. Per impact there are $h\theta$ hops, a fraction $\theta$ of them meets an atom, and each meeting removes two atoms. Without desorption,

$$s(1-\theta)-r\theta-2h\theta^2=0,\qquad \gamma=2r\theta+2h\theta^2.\qquad(11)$$

The second equation is the loss $s(1-\theta)+r\theta$ with the first inserted.

For small $h$, write $\theta=\theta_\infty+\delta$. To first order the steady condition gives $-(s+r)\delta-2h\theta_\infty^2=0$, so $\delta=-2h\theta_\infty^2/(s+r)$. The change of $\gamma$ is

$$\Delta\gamma=2r\delta+2h\theta_\infty^2=2h\theta_\infty^2\,\frac{s-r}{s+r}.\qquad(12)$$

Hopping raises the loss if $s>r$, because it frees sites on which atoms stick well. It lowers the loss if $s<r$, because it takes away the adsorbed atoms that incident atoms would have removed efficiently. For very large $h$ the surface is empty and $\gamma\to s$.

**Unequal sites.** If adsorbed atoms neither desorb nor hop, both derivations give (1) for each kind of site separately. If a fraction $f_i$ of the impacts falls on sites with $s_i$ and $r_i$, then $\gamma=\sum_if_i\,2s_ir_i/(s_i+r_i)$. This is at most the value that (1) gives with the averages $\bar s$ and $\bar r$. To see this, consider

$$F(x)=2s(1-x)^2+2rx^2.$$

Its derivative, $-4s(1-x)+4rx$, vanishes at $x=s/(s+r)$, and its second derivative $4(s+r)$ is positive. The minimum is $2s\,r^2/(s+r)^2+2r\,s^2/(s+r)^2=2sr/(s+r)$. Each kind of site therefore contributes no more than its own $F_i(x)$ at any common $x$. The average of the $F_i(x)$ is $2\bar s(1-x)^2+2\bar rx^2$, and the choice $x=\bar s/(\bar s+\bar r)$ turns this into $2\bar s\bar r/(\bar s+\bar r)$.

## Oxygen atoms on aluminium oxide

The opening values are now used as assumed inputs for the plasma step in the atomic layer deposition of aluminium oxide. The other inputs are assumed as well: 1.0 mTorr of atomic oxygen at 473 K and 5.0 sites per nm². The gas is taken to be at the temperature of the surface. Its atom density is $n=p/k_BT=2.04\times10^{19}$ m$^{-3}$ and the mean speed is $\bar v=791$ m/s, so

$$\Gamma=\frac{n\bar v}{4}=4.04\times10^{21}\ {\rm m^{-2}\,s^{-1}}=4040\ {\rm nm^{-2}\,s^{-1}}.$$

Each site is struck $4040/5.0\approx808$ times per second. The steady coverage is $0.010/0.011=0.91$. By (5), a 1 % change of $r$ changes $\gamma$ by 0.91 %, and a 1 % change of $s$ by 0.09 %. If removal has an activation energy of 0.10 eV and sticking does not depend on temperature, the apparent one is 0.091 eV.

**Filling.** The filling time is $\tau=1/(808\times0.011)=0.113$ s. For a pulse of 2.0 s on an initially empty surface, the exponential in (8) is negligible and

$$\bar L=0.00182+0.0090\times0.909\times\frac{0.113}{2.0}=0.00228,$$

which is 25 % above $\gamma$. Storage takes 0.00056 atoms per impact, more than the excess of 0.00046, because recombination stays below $\gamma$ while the sites fill.

At one tenth of the flux, as may occur deep in a narrow hole, $\gamma$ is unchanged but $\tau$ is 1.13 s. With the same pulse, (8) gives

$$\bar L=0.00182+0.00818\times0.563\times(1-e^{-1.78})=0.0056,$$

three times $\gamma$. The flux independence of the steady state is therefore no guarantee that one loss probability serves for the whole depth of a hole during a short pulse.

**Desorption.** With a desorption energy of 2.5 eV and an attempt frequency of $10^{13}$ s$^{-1}$, thermal desorption changes $\gamma$ by a relative amount of order $10^{-15}$. Ions matter more. A flux of $10^{14}$ cm$^{-2}$ s$^{-1}$, or 1 nm$^{-2}$ s$^{-1}$, in which each ion that meets an adsorbed atom frees it as an atom, gives $d=1/4040=2.5\times10^{-4}$. By (10) the relative change is $-d/(s+r+d)=-2.2$ %.

**Hopping.** A barrier of 1.50 eV gives $h=1.3\times10^{-6}$, and $\gamma$ rises by 0.1 %, or by 1 % at one tenth of the flux. This smallness rests on the assumed barrier, which enters $h$ through an exponential. At 1.31 eV, with the full flux, the rise is already 10 %.

**Unequal sites.** Let half the sites have a removal barrier 0.05 eV above a common value and half 0.05 eV below it, with the mean $r$ and all $s$ held fixed. The two values of $r$ are $1.58\times10^{-4}$ and $1.84\times10^{-3}$. The corresponding loss probabilities, 0.00031 and 0.00311, average to 0.00171, which is 5.9 % below the value for equal sites.

**Comparison with the real process.** The values of $s$ and $r$ were assumed, not measured, so the example shows how the model works and does not predict the loss on a particular surface. A measured steady $\gamma$ alone would not fix both of them, since (1) gives the same $\gamma$ for many pairs. One assumption that deposition breaks is that of a surface without ligands. At the start of the plasma step it carries methyl groups, here taken as 5.0 per nm². Burning one by AlCH$_3$ + 4O → AlOH + CO$_2$ + H$_2$O takes four oxygen atoms, or 20 per nm² in all if oxygen molecules supply none of them. Steady recombination over the whole pulse takes $0.00182\times4040\times2.0=14.7$ atoms per nm². The two demands are comparable, so (1) cannot describe the total oxygen consumption of such a pulse. It can apply only to the part of the exposure after the ligands have gone and the sites have filled, and only if recombination on the real surface follows the site model assumed here. The numerical output lists the inputs and the main results of this example.

## Table of computed values

```
LATTICE SIMULATION
s, r: 0.30, 0.10
coverage simulated: 0.7501
coverage formula: 0.7500
atom loss simulated: 0.1496
atom loss formula: 0.1500
mean impacts per molecule on a site: 13.3333
EXAMPLE INPUTS (rough)
s: 0.010
r: 0.0010
O atom pressure: 1.0 mTorr
temperature: 473 K
O atom mass: 15.999 u
site density: 5.0 nm^-2
pulse length: 2.0 s
activation energy of removal: 0.10 eV
EXAMPLE RESULTS
O atom density: 2.042e+19 m^-3
mean speed: 791.2 m/s
O atom flux: 4038.0 nm^-2 s^-1
impacts per site: 807.6 s^-1
steady coverage: 0.9091
gamma: 1.8182e-03
molecules per impact: 9.0909e-04
filling time tau: 0.1126 s
sensitivity to r: 0.9091
sensitivity to s: 0.0909
apparent activation energy: 0.0909 eV
NEGLECTED EFFECTS
pulse-mean loss from empty start: 2.2787e-03
change by initial filling: +25.3 %
attempt frequency: 1.0e+13 s^-1
desorption energy: 2.50 eV
change by thermal desorption: -2.6e-13 %
ion flux: 1.0e+14 cm^-2 s^-1
d from ions: 2.476e-04
change by ion desorption: -2.20 %
hopping barrier: 1.50 eV
hopping rate: 1.04e-03 s^-1
h from hopping: 1.29e-06
change by hopping: +0.096 %
same at one tenth flux: +0.955 %
barrier for +10 % change: 1.309 eV
barrier spread, two groups: +/-0.05 eV
r of the groups: 1.584e-04, 1.842e-03
gamma with two groups: 1.7111e-03
change by unequal sites: -5.9 %
methyl density: 5.0 nm^-2
O atoms per methyl: 4
O atoms to burn ligands: 20.0 nm^-2
O atoms recombined in pulse: 14.7 nm^-2
```
